# Interband tunnelling in a uniform field, with estimates for GaAs and InSb, part 2

An electron of charge $-e$ in a static field $E$ is swept through a direct gap $E_g$, and may tunnel from the lower to the upper band. The model is

$$H(k)=\Delta\,\sigma_z+\hbar v k\,\sigma_x,\qquad \Delta=\tfrac12E_g ,$$

with $k$ the wave vector along the field, $v$ a velocity and $\sigma_i$ Pauli matrices on the band-edge states. Electron and light hole share the mass $m^*=E_g/2v^2$. Also $x=k/\kappa_0$, $\kappa_0=E_g/2\hbar v$, $F=eE$, $k=Ft/\hbar$ and $s=vF$, so $H(t)=\Delta\sigma_z+st\,\sigma_x$. Scattering is neglected. Section 5, which continues below, uses $\hbar=1$; later sections restore $\hbar$.

In the $\sigma_x$ eigenstates, with amplitudes $c_1,c_2$, Section 2 solved

$$i\dot c_1=st\,c_1+\Delta c_2,\qquad i\dot c_2=-st\,c_2+\Delta c_1 .$$

For a complete passage, the probability of ending in the upper band is $P=e^{-2\pi\delta}$, or

$$P=\exp\left(-\frac{\pi E_g^2}{4\hbar v eE}\right)=e^{-E_0/E},\qquad E_0=\frac{\pi E_g^2}{4\hbar ve},$$

$$\delta=\frac{\Delta^2}{2\hbar s},\qquad a=\frac{\hbar vF}{E_g^2}=\frac{1}{8\delta},\qquad a=(\pi/4)E/E_0 .$$

Let $\rho=b_+/b_-$ be the ratio of upper to lower instantaneous band amplitudes, for a start in the lower band at $t\to-\infty$. For $a\ll1$ its first terms are $\rho_1=-i\eta$ and $\rho_2=D\eta$, where

$$\eta=\frac{a}{(1+x^2)^{3/2}},\qquad D=\frac{2a}{\sqrt{1+x^2}}\frac{d}{dx}.$$

This admixture is reversible and vanishes as $x\to\infty$. At $k=0$ the upper-band population is $a^2(1+21a^2+\dots)$, the next term in the bracket being about $1.74\times10^3a^4$. If the field is instead switched on abruptly with the electron in the lower band at $k=0$, the permanent loss equals this population. A program checks the results numerically.

**Finite sweep.** Let the sweep run over $|x|\le X$, starting and ending in band states. The states that connect to $t=\pm\infty$ without further transitions differ from the band states by the amplitude $\eta_X=\eta(X)$, up to a relative correction $|D\eta/\eta|\approx6a/X^2$. Between these corrected states the evolution is a unitary matrix $S$ with $|S_{+-}|=\sqrt P$ and $|S_{\pm\pm}|=\sqrt{1-P}$. The initial band state contains an amplitude $-\rho_{\rm i}$ of the upper corrected state, and the final lower corrected state contains an amplitude $\rho_{\rm f}$ of the upper band. The measured amplitude is $S_{+-}-\rho_{\rm i}S_{++}+\rho_{\rm f}S_{--}$ to first order, with $|\rho_{\rm i}|=|\rho_{\rm f}|=\eta_X$. To this order,

$$\left|\sqrt{P_X}-\sqrt P\right|\le2\eta_X\sqrt{1-P},\qquad \frac{|P_X-P|}{P}\lesssim\frac{4\eta_X}{\sqrt P}.$$

These are bounds, and the actual shift depends on phases accumulated over the sweep. The condition $\eta_X\ll\sqrt P$ is therefore sufficient for a finite sweep to show the exponential law. The program asserts the amplitude bound with the factor $2\sqrt{1-P}$ relaxed to 2.5 and a small allowance for integration error. The largest printed deviation relative to $P$ among the model sweeps is at $\delta=1.5$, where $8.12\times10^{-5}$ exceeds $P=8.07\times10^{-5}$ by $0.6\%$ of $P$.

## 6. The same exponent in real space

In the gauge with potential energy $Fz$, $z$ being the position along the field, a stationary state of zero energy obeys $\psi'=(i/\hbar v)\,\sigma_x(-Fz-\Delta\sigma_z)\psi$. With $w=-Fz$, $[\sigma_x(w-\Delta\sigma_z)]^2=(w+\Delta\sigma_z)(w-\Delta\sigma_z)=w^2-\Delta^2$. The local growth rates are $\pm\kappa$ with $\kappa=\sqrt{\Delta^2-F^2z^2}/\hbar v$, real over a length $\ell=E_g/F$. The area under a semicircle of radius $\Delta$ is $\pi\Delta^2/2$, so

$$2\int\kappa\,dz=\frac{2}{\hbar vF}\cdot\frac{\pi\Delta^2}{2}=\frac{E_0}{E}.$$

The exponent is fixed by the imaginary wave vector in the gap, whose largest value is $\kappa_0$. The field must extend over at least $\ell$, so that the potential drop exceeds the gap. Eliminating $v=\sqrt{E_g/2m^*}$ gives $E_0=\pi\sqrt{2m^*}E_g^{3/2}/4\hbar e$. With the reduced mass $m_r=m^*/2$ this is $\pi\sqrt{m_r}E_g^{3/2}/2\hbar e$, the Kane exponent. The forms with $v$ and with $m^*$ are tested by quadrature.

## 7. Criteria for single-band dynamics

There is no sharp threshold, since $P$ is smooth in $E$. A field can be quoted only for a stated tolerance. Per passage,

$$E(P)=\frac{E_0}{\ln(1/P)} .$$

A crystal has a full valence band that flows through $k=0$ continually, so a macroscopic criterion needs a rate. Take the isotropic model $H=\hbar v\,\boldsymbol\alpha\cdot\mathbf k+\beta\Delta$, with $\alpha_i=\sigma_x\otimes\sigma_i$ and $\beta=\sigma_z\otimes1$ mutually anticommuting and squaring to one. It includes spin and omits heavy holes. With the field along the first axis, $H=st\,\alpha_x+M$, where $M=\beta\Delta+\hbar v\,\boldsymbol\alpha_\perp\cdot\mathbf k_\perp$ is constant, anticommutes with $\alpha_x$, and has $M^2=\Delta_\perp^2=\Delta^2+\hbar^2v^2k_\perp^2$. If $\alpha_x\chi=\chi$, then $M\chi/\Delta_\perp$ has $\alpha_x=-1$, and $M$ interchanges the two vectors with coefficient $\Delta_\perp$. The two orthogonal choices of $\chi$ give two copies of Section 2 with $\Delta\to\Delta_\perp$, so $P(k_\perp)=e^{-E_0/E}e^{-\pi\hbar vk_\perp^2/F}$. Each band holds $d^3k/(2\pi)^3$ states per volume, moving at $\dot k_x=F/\hbar$. For a full valence band and an empty conduction band, with $\int d^2k_\perp\,e^{-\pi\hbar vk_\perp^2/F}=F/\hbar v$, the pair generation rate per volume is

$$G=\frac{2}{(2\pi)^3}\frac F\hbar\,\frac{F}{\hbar v}\,e^{-E_0/E}.$$

The $4\times4$ reduction and the transverse integral are tested. In a region of width $W\gg\ell$ each pair carries one charge $e$ through the circuit, so $J=eGW$, with a relative edge correction of order $\ell/W$. Setting $J=J_0$ gives $E^2e^{-E_0/E}=C$ with $C=(2\pi)^3\hbar^2vJ_0/2e^3W$. Taking the square root and writing $y=E_0/2E$ turns this into $ye^y=E_0/2\sqrt C$, so $E_J=E_0/[2W_L(E_0/2\sqrt C)]$, with $W_L$ the Lambert function. From $\ln J=2\ln E-E_0/E+\text{const}$, the sensitivity is $d\ln E_J/d\ln J_0=1/(2+E_0/E_J)$.

## 8. GaAs and InSb

The inputs are rough low-temperature sizes of measured quantities: $E_g\approx1.5$ eV and $m^*\approx0.067\,m_e$ for GaAs, $E_g\approx0.24$ eV and $m^*\approx0.014\,m_e$ for InSb. The relation $v=\sqrt{E_g/2m^*}$ gives $1.40\times10^6$ and $1.23\times10^6$ m/s, or $\hbar v=0.9236$ and $0.8082$ eV nm. Four digits are carried only to show the arithmetic:

$$E_0^{\rm GaAs}=\frac{\pi(1.5)^2}{4(0.9236)}\ \text{V/nm}=1.913\times10^9\ \text{V/m},\qquad E_0^{\rm InSb}=\frac{\pi(0.24)^2}{4(0.8082)}\ \text{V/nm}=5.598\times10^7\ \text{V/m}.$$

The velocities are similar, so the ratio of about 34 comes mainly from $E_g^2$. Dividing by $\ln10^3=6.908$ and $\ln10^6=13.816$ gives the per-passage fields. For the current criterion the chosen values are $W=10^{-6}$ m and $J_0=10^4$ A/m², which require $G=J_0/eW=6.242\times10^{28}$ m⁻³s⁻¹. At the solution the prefactor $G/P$ is $1.074\times10^{38}$ for GaAs and $2.102\times10^{35}$ for InSb in the same unit. Then $E_0/E_J=\ln(1.074\times10^{38}/6.242\times10^{28})=21.27$ and $\ln(2.102\times10^{35}/6.242\times10^{28})=15.03$.

| Field (V/m) | GaAs | InSb |
|---|---|---|
| $E_0$ | $1.9\times10^9$ | $5.6\times10^7$ |
| $P=10^{-3}$ | $2.8\times10^8$ | $8.1\times10^6$ |
| $P=10^{-6}$ | $1.4\times10^8$ | $4.1\times10^6$ |
| $J=J_0$ | $9.0\times10^7$ | $3.7\times10^6$ |

In this model coherent interband tunnelling is negligible, by the two stricter criteria, below about $9\times10^7$ V/m ($9\times10^5$ V/cm) in GaAs and about $3.7\times10^6$ V/m ($3.7\times10^4$ V/cm) in InSb. The fields depend weakly on the tolerance. Tightening $P$ from $10^{-3}$ to $10^{-6}$ halves the field, and a factor of ten in $J_0$ moves $E_J$ by about $\ln10/23.3\approx10\%$ of itself in GaAs and $\ln10/17.0\approx14\%$ in InSb (linearized; solving again gives $+11\%$ and $-9\%$ in GaAs and $+16\%$ and $-12\%$ in InSb for a tenfold larger and smaller $J_0$). They depend more strongly on the gap. Rough room-temperature gaps of $1.4$ and $0.17$ eV, at fixed $v$, multiply $E_0$ by $0.87$ and $0.50$. A predicted probability is far less certain than a predicted field: with $E_0/E\approx21$, a $10\%$ change of $E_0$ changes $P$ by a factor of about $e^{2}$.

The corrections of Section 5 can be evaluated at the $P=10^{-3}$ field, where $a=(\pi/4)/6.908=0.1137$ for both materials. The reversible admixture at $k=0$ is $a^2=0.013$ at leading order, larger than $P$ itself. Its first correction is $21a^2\approx0.27$ of that value, and the next term is as large again, so the series is only a rough guide there; the exact population at $k=0$ is $0.0163$. At the current criterion $a^2$ is $1.4\times10^{-3}$ (GaAs) and $2.7\times10^{-3}$ (InSb), against $P=5.8\times10^{-10}$ and $3.0\times10^{-7}$. An abrupt switch-on would therefore cost a carrier at the band edge far more than a full passage does, but abrupt means faster than $\hbar/E_g$, which is $0.44$ fs in GaAs and $2.7$ fs in InSb. For a smooth rise $F\propto1+\tanh(t/\tau)$ the loss is already below $P$ at $\tau=5$ fs in GaAs and $\tau=20$ fs in InSb, so ordinary electrical switching does not produce it. Integration in physical units over $|k|<10\kappa_0$ gives $P_X=1.0141\times10^{-3}$, the same for both materials because $\delta$ and $X$ are the same. Here $\eta_X=0.1137/101^{3/2}=1.12\times10^{-4}$, and the bound is $4\eta_X/\sqrt P=4.48\times10^{-4}/0.0316=1.42\%$ of $P$. The observed excess of $1.41\%$ nearly reaches the bound. The phases that decide this were not computed.

Four conditions limit the estimate.

- The two-band form must hold for wave vectors of size $\kappa_0$. These are $0.81$ and $0.15$ nm⁻¹, against $2\pi/(\text{lattice constant})\approx11$ and $9.7$ nm⁻¹ for rough lattice constants of $0.57$ and $0.65$ nm. The ratios are $7\%$ and $1.5\%$, so the form is safer for InSb. Other bands change the second digit of the table. Adding the split-off band and a separate light-hole mass along [001], at the same gap and electron mass, raises $E_0$ by 3 to 4% in GaAs and about 2% in InSb. This moves $E_J$ to about $9.3\times10^7$ and $3.8\times10^6$ V/m and lowers $P$ at fixed field to about 0.4 to 0.5 and 0.7 to 0.75 of its value. The inputs matter as much: $0.235$ eV and $0.0135\,m_e$ for InSb lower $E_0$ by 5%. In both materials the range $10\kappa_0$ used in the integration belongs to the model, not to the real bands.
- The field region must exceed $\ell$. At $E_J$, $\ell=17$ nm and $64$ nm, or $1.7\%$ and $6.4\%$ of $W$. Divided by $2+E_0/E_J$, this gives shifts of $E_J$ of order $0.1\%$ and $0.4\%$; the numerical coefficient of the edge correction was not computed.
- The crossing must be coherent. The time for $k$ to run from $-\kappa_0$ to $\kappa_0$ is $E_g/vF$, which is 4 to 12 fs in GaAs and 24 to 52 fs in InSb over the three criterion fields in the table. The estimate assumes no scattering during this time. A scattering time merely longer than the crossing need not suffice: an event that supplies the necessary energy can turn part of the reversible admixture, which exceeds $P$ at all three fields, into a permanent population. Scattering is outside this model.
- The result concerns coherent tunnelling only. Impact ionization also moves electrons across the gap, through collisions. At the rough avalanche field of GaAs, $4\times10^7$ V/m, the exponent is $1.913\times10^9/4\times10^7\approx48$ and $P\approx2\times10^{-21}$. In a GaAs region wide enough for carriers to multiply, single-band transport thus ends below the tunnelling field, and the 90 V across the micrometre of the example would not be reached. The tabulated fields are upper limits in that sense, and the same caution applies to InSb, where impact ionization was not estimated: the commonly quoted bulk breakdown field, of order $10^5$ V/m, lies far below $3.7\times10^6$ V/m, and the 3.7 V across the micrometre is about 15 gaps. The tunnelling fields are relevant mainly to narrow junctions.

The program that performs these tests, and its output, follow below.

## Calculated quantities

```
delta 0.05: P integrated 7.30405e-01, exp(-2 pi delta) 7.30403e-01
delta 0.20: P integrated 2.84602e-01, exp(-2 pi delta) 2.84610e-01
delta 0.50: P integrated 4.32139e-02, exp(-2 pi delta) 4.32139e-02
delta 1.00: P integrated 1.86606e-03, exp(-2 pi delta) 1.86744e-03
delta 1.50: P integrated 8.12188e-05, exp(-2 pi delta) 8.06995e-05
delta 4: a^2 9.7656e-04, pop at k=0 9.9850e-04, sudden start 9.9850e-04, P 1.22e-11
delta 6: a^2 4.3403e-04, pop at k=0 4.3894e-04, sudden start 4.3894e-04, P 4.24e-17
chosen: width W 1e-06 m, current J0 1e+04 A/m^2, P tolerances 1e-3, 1e-6
GaAs rough inputs: Eg 1.5 eV, m*/me 0.067, lattice 0.57 nm
GaAs v 1.403e+06 m/s, hbar v 0.9236 eV nm
GaAs kappa0 0.812 1/nm, 2pi/lattice 11.02 1/nm
GaAs E0 1.913e+09 V/m = 1.913e+07 V/cm
GaAs P=1e-3: E 2.770e+08 V/m = 2.770e+06 V/cm, E0/E 6.91
  a 0.1137, a^2 1.29e-02, length Eg/F 5.4 nm, time Eg/(vF) 3.9 fs
GaAs P=1e-6: E 1.385e+08 V/m = 1.385e+06 V/cm, E0/E 13.82
  a 0.0568, a^2 3.23e-03, length Eg/F 10.8 nm, time Eg/(vF) 7.7 fs
GaAs J=J0: E 8.997e+07 V/m = 8.997e+05 V/cm, E0/E 21.27
  a 0.0369, a^2 1.36e-03, length Eg/F 16.7 nm, time Eg/(vF) 11.9 fs
GaAs P integrated at the P=1e-3 field, |k|<10 kappa0: 1.0141e-03
GaAs at J=J0: P 5.81e-10, G 6.242e+28 1/(m^3 s), voltage 90.0 V
GaAs prefactor G/P at J=J0: 1.074e+38 1/(m^3 s)
GaAs rough room-T gap 1.4 eV, same v: E0 1.667e+09 V/m, ratio 0.87
InSb rough inputs: Eg 0.24 eV, m*/me 0.014, lattice 0.65 nm
InSb v 1.228e+06 m/s, hbar v 0.8082 eV nm
InSb kappa0 0.148 1/nm, 2pi/lattice 9.67 1/nm
InSb E0 5.598e+07 V/m = 5.598e+05 V/cm
InSb P=1e-3: E 8.103e+06 V/m = 8.103e+04 V/cm, E0/E 6.91
  a 0.1137, a^2 1.29e-02, length Eg/F 29.6 nm, time Eg/(vF) 24.1 fs
InSb P=1e-6: E 4.052e+06 V/m = 4.052e+04 V/cm, E0/E 13.82
  a 0.0568, a^2 3.23e-03, length Eg/F 59.2 nm, time Eg/(vF) 48.2 fs
InSb J=J0: E 3.724e+06 V/m = 3.724e+04 V/cm, E0/E 15.03
  a 0.0523, a^2 2.73e-03, length Eg/F 64.4 nm, time Eg/(vF) 52.5 fs
InSb P integrated at the P=1e-3 field, |k|<10 kappa0: 1.0141e-03
InSb at J=J0: P 2.97e-07, G 6.242e+28 1/(m^3 s), voltage 3.7 V
InSb prefactor G/P at J=J0: 2.102e+35 1/(m^3 s)
InSb rough room-T gap 0.17 eV, same v: E0 2.809e+07 V/m, ratio 0.50
E0 ratio GaAs/InSb 34.2
ln(1e3) 6.908, ln(1e6) 13.816
GaAs rough avalanche field (input) 4e+07 V/m: E0/E 47.8, P 1.7e-21
```
